## Appendix: Parabolic conductance of an asymmetric tunnel barrier

**Model and conventions.** Two metal electrodes, 1 and 2, are separated by an insulator of thickness $d$ that fills $0<x<d$. The barrier heights $\varphi_1$ and $\varphi_2$ are measured from the Fermi level of the adjacent electrode, with mean $\varphi=(\varphi_1+\varphi_2)/2$ and asymmetry $\Delta\varphi=\varphi_2-\varphi_1$. The voltage $V$ is the potential of electrode 2 relative to electrode 1, and $e>0$, so that $V>0$ lowers the Fermi level of electrode 2 by $eV$. Electrons then flow from 1 to 2, and the current density $J$ is counted positive in this case.

The premises are:

- The potential in the insulator is linear in $x$, without image-force rounding.
- One mass $m$ describes the motion in the barrier and the motion parallel to the interfaces in both electrodes. Parallel momentum and energy are conserved.
- The transmission is the WKB exponential with prefactor 1 and is the same for both spins.
- The temperature is zero, and the band bottoms of the electrodes are taken to $-\infty$.

Energies are measured from the midpoint of the two Fermi levels and divided by $\varphi$. The dimensionless quantities are

$$w=\frac{eV}{\varphi},\qquad s=\frac{\Delta\varphi}{\varphi},\qquad \lambda=2\kappa d,\qquad \kappa=\frac{\sqrt{2m\varphi}}{\hbar}.$$

The goal is $G(V)=dJ/dV$ to second order in $V$, for $|s|\ll1$ and $\lambda\gg1$.

### Problem 1. The tunnelling exponent

Find the transmission $D(y,w)$ at the normal energy $y\varphi$, where the normal energy is the total energy minus the kinetic energy of parallel motion.

**Solution.** Relative to the Fermi level of electrode 1, the barrier top runs linearly from $\varphi_1$ at $x=0$ to $\varphi_2-eV$ at $x=d$. The midpoint of the Fermi levels lies at $-eV/2$ on that scale. Relative to the midpoint the potential is therefore

$$U(x)=\varphi_1+\frac{eV}{2}+\frac{x}{d}\,(\Delta\varphi-eV)
=\varphi\left[1+(s-w)\left(\frac{x}{d}-\frac12\right)\right].$$

The second form follows from $\varphi_1=\varphi-\Delta\varphi/2$. On this scale the voltage changes the slope of the barrier and leaves its mean height at $\varphi$.

The WKB transmission is $D=\exp\left[-\frac{2}{\hbar}\int_0^d\sqrt{2m(U-y\varphi)}\,dx\right]$. With $\xi=x/d-1/2$ it becomes

$$D=e^{-\lambda b},\qquad b(y,w)=\int_{-1/2}^{1/2}\sqrt{1-y+(s-w)\xi}\;d\xi .$$

The integral is elementary:

$$b=\frac{2}{3}\,\frac{\left(1-y+\frac{s-w}{2}\right)^{3/2}-\left(1-y-\frac{s-w}{2}\right)^{3/2}}{s-w}.$$

This holds while the energy lies below the barrier everywhere, that is for $|s-w|/2<1-y$.

### Problem 2. Small slope

Expand $b$ to second order in the slope $s-w$.

**Solution.** Write $r=\sqrt{1-y}$. The integrand expands as

$$\sqrt{r^2+(s-w)\xi}=r+\frac{(s-w)\xi}{2r}-\frac{(s-w)^2\xi^2}{8r^3}+\dots$$

The linear term averages to zero over the symmetric interval, and the average of $\xi^2$ is $1/12$. Hence

$$b\simeq r-\frac{(s-w)^2}{96\,r^3}.$$

A slope of either sign raises the transmission at fixed mean height. The square $(s-w)^2$ contains the cross term $-2sw$, which is odd in the voltage. This term makes the conductance of an asymmetric barrier depend on the sign of $V$.

### Problem 3. The current

Write the current density as an integral over $D$, and find the conductance at finite voltage.

**Solution.** For each spin and each parallel wave vector, the Landauer formula gives the current $(e/h)\int D\,(f_1-f_2)\,dE$. The number of parallel states per area, spin and parallel energy is $m/(2\pi\hbar^2)$. Two spins give the prefactor

$$\frac{2e}{h}\,\frac{m}{2\pi\hbar^2}=\frac{em}{2\pi^2\hbar^3}.$$

At zero temperature and $V>0$, $f_1-f_2$ equals 1 for total energies $z\varphi$ with $-w/2<z<w/2$ and vanishes elsewhere. The parallel energy is non-negative, so $y\le z$. Therefore

$$J=\frac{em\varphi^2}{2\pi^2\hbar^3}\,i(w),\qquad i(w)=\int_{-w/2}^{w/2}F(z,w)\,dz,\qquad F(z,w)=\int_{-\infty}^{z}D(y,w)\,dy .$$

For $V<0$ the difference $f_1-f_2$ is $-1$ between the Fermi levels, and the reversed limits of the $z$ integral supply this sign.

Since $dw/dV=e/\varphi$, the conductance per area is

$$G=\frac{e^2m\varphi}{2\pi^2\hbar^3}\,i'(w).$$

Exchanging the order of integration gives

$$i(w)=\int_{-\infty}^{-w/2}w\,D\,dy+\int_{-w/2}^{w/2}\left(\frac w2-y\right)D\,dy .$$

On differentiation the boundary terms at $y=-w/2$ cancel, and the one at $y=w/2$ vanishes. This leaves

$$i'(w)=\int_{-\infty}^{-w/2}\left(D+w\,\partial_wD\right)dy+\int_{-w/2}^{w/2}\left[\frac D2+\left(\frac w2-y\right)\partial_wD\right]dy .$$

This form serves in Problem 8 to evaluate the conductance without an expansion in $V$.

### Problem 4. Expansion in the voltage

Express the first two coefficients of $G(V)/G(0)=1+g_1w+g_2w^2+\dots$ through derivatives of $F$ at $z=w=0$.

**Solution.** Expand $F(z,w)$ in $z$ under the integral. Odd powers of $z$ drop out, and

$$i(w)=w\,F(0,w)+\frac{w^3}{24}\,F_{zz}(0,w)+O(w^5).$$

Now expand $F(0,w)$ in its second argument. With all derivatives taken at $(0,0)$,

$$i(w)=F\,w+F_w\,w^2+\left(\frac{F_{ww}}{2}+\frac{F_{zz}}{24}\right)w^3+\dots$$

Differentiation and division by $i'(0)=F$ give

$$g_1=\frac{2F_w}{F},\qquad g_2=\frac{1}{F}\left(\frac{3F_{ww}}{2}+\frac{F_{zz}}{8}\right).$$

The term $F_{zz}$ comes from the widening energy window. The terms $F_w$ and $F_{ww}$ come from the change of barrier shape.

### Problem 5. The coefficients

Evaluate $g_1$ and $g_2$, each to its lowest order in $s$, and then expand for large $\lambda$.

**Solution.** By Problem 2,

$$D\simeq\exp\left[-\lambda r+\frac{\lambda(s-w)^2}{96r^3}\right].$$

Use $r$ as integration variable, with $y=1-r^2$ and $dy=-2r\,dr$. The range $-\infty<y<0$ becomes $1<r<\infty$. At lowest order in $s$,

$$F=\int_1^\infty 2r\,e^{-\lambda r}dr=\frac{2(1+\lambda)}{\lambda^2}\,e^{-\lambda}.$$

At $w=0$ the first derivative of the exponent with respect to $w$ is $-\lambda s/(48r^3)$, and the second is $\lambda/(48r^3)$. Both lead to the same integral, which the substitution $r=1+t/\lambda$ brings to the form

$$\int_1^\infty\frac{e^{-\lambda r}}{r^2}\,dr=\frac{e^{-\lambda}}{\lambda}\,P(\lambda),\qquad P(\lambda)=\int_0^\infty\frac{e^{-t}\,dt}{(1+t/\lambda)^2}.$$

Hence

$$F_w=-\frac{s}{24}\,P\,e^{-\lambda},\qquad F_{ww}=\frac{1}{24}\,P\,e^{-\lambda}.$$

The remaining derivative is $F_{zz}=\partial_yD$ at $y=0$. Because $dr/dy=-1/2$ there, $F_{zz}=\frac{\lambda}{2}e^{-\lambda}$. Inserting these into the result of Problem 4 gives

$$g_1=-\frac{\lambda s}{24}\,\frac{\lambda P}{1+\lambda},\qquad g_2=\frac{\lambda^2}{32}\,\frac{\lambda+P}{1+\lambda}.$$

For large $\lambda$, expansion of the integrand of $P$ yields $P=1-2/\lambda+6/\lambda^2-\dots$. The two correction factors become

$$\frac{\lambda P}{1+\lambda}=1-\frac3\lambda+\dots,\qquad \frac{\lambda+P}{1+\lambda}=1-\frac{2}{\lambda^2}+\dots$$

The leading coefficients are thus $g_1=-\lambda s/24$ and $g_2=\lambda^2/32$. The correction to $g_1$ begins at order $1/\lambda$, whereas that to $g_2$ begins at order $1/\lambda^2$.

### Problem 6. The Brinkman–Dynes–Rowell parabola

Restore the units and find the position and depth of the conductance minimum.

**Solution.** Define

$$A_0=\frac{4\sqrt{2m}\,d}{3\hbar},\qquad\text{so that}\qquad \lambda=\frac32A_0\sqrt{\varphi}.$$

Substituting $\lambda$, $s$ and $w$ into the leading coefficients gives

$$\boxed{\frac{G(V)}{G(0)}=1-\frac{A_0\,\Delta\varphi}{16\,\varphi^{3/2}}\,eV+\frac{9}{128}\,\frac{A_0^2}{\varphi}\,(eV)^2}$$

The quadratic coefficient is positive, so the parabola has a minimum. Setting the derivative to zero gives $w=2s/(3\lambda)$, or

$$eV_{\min}=\frac{4}{9}\,\frac{\Delta\varphi}{A_0\sqrt\varphi}=\frac{\Delta\varphi}{3\kappa d}.$$

With the present sign convention the minimum lies at $V>0$ if the barrier is higher at electrode 2. Its depth follows by insertion:

$$\frac{G(V_{\min})}{G(0)}=1-\frac{s^2}{72}.$$

The depth does not contain the thickness at this order. The offset does contain it, and for fixed heights it shrinks as $1/d$.

With the correction factors of Problem 5 the offset becomes

$$eV_{\min}=\frac{2\,\Delta\varphi}{3\lambda}\,\frac{\lambda P}{\lambda+P}=\frac{2\,\Delta\varphi}{3\lambda}\left(1-\frac3\lambda+\dots\right).$$

### Problem 7. From a parabola to a barrier

A parabola is specified by $G(0)$ per area, by the curvature $\beta$ in $G(V)/G(0)=1-2\beta V_{\min}V+\beta V^2$, and by $V_{\min}$. Find $\varphi$, $d$ and $\Delta\varphi$ at leading order for a known mass $m$.

**Solution.** Comparison of the quadratic terms gives the ratio

$$q\equiv\frac{\lambda}{\varphi}=\frac{\sqrt{32\beta}}{e}.$$

A second relation comes from the zero-bias conductance. With $F\simeq2e^{-\lambda}/\lambda$ for large $\lambda$,

$$G(0)=\frac{e^2m\varphi}{\pi^2\hbar^3\lambda}\,e^{-\lambda}=\frac{e^2}{h}\,\frac{\kappa}{2\pi d}\,e^{-2\kappa d}.$$

In the first form the prefactor contains $\varphi$ and $\lambda$ through $\varphi/\lambda=1/q$, which is already known. The equation can therefore be solved for $\lambda$ in closed form:

$$\lambda=\ln\left[\frac{2me^2}{\pi\hbar^2h\,q\,G(0)}\right].$$

The barrier parameters follow in turn:

$$\varphi=\frac{\lambda}{q},\qquad d=\frac{\hbar\lambda}{2\sqrt{2m\varphi}},\qquad \Delta\varphi=\frac32\,\lambda\,eV_{\min}.$$

The curvature fixes $\lambda/\varphi$, the zero-bias conductance then fixes $\lambda$, and the offset fixes the asymmetry.

### Problem 8. A Co/Al₂O₃/NiFe junction

In a model Co/Al₂O₃/NiFe junction, Co is electrode 1 and NiFe is electrode 2. The given parabola has $G(0)=$ 5 × 10⁴ S m⁻² per area, $\beta=$ 3.2 V⁻² and $V_{\min}=$ 15 mV. The mass $m$ is assumed equal to the free-electron mass. Find the barrier, and compare the parabola with the conductance integral of Problem 3.

**Solution.** The curvature gives $q=$ 10.1 eV⁻¹, and the zero-bias conductance gives $\lambda=$ 20.3. The leading-order barrier parameters are:

| Quantity | Value |
|---|---|
| mean height $\varphi$ | 2.00 eV |
| thickness $d$ | 1.40 nm |
| asymmetry $\Delta\varphi$ | 0.456 eV |
| height at Co, $\varphi_1$ | 1.78 eV |
| height at NiFe, $\varphi_2$ | 2.23 eV |
| $A_0$ | 9.55 eV$^{-1/2}$ |

The positive offset places the higher side of the model barrier at NiFe. The relative asymmetry is $s=$ 0.228, and the depth of the minimum is $s^2/72=$ 7.20 × 10⁻⁴.

These parameters are now inserted into $i'(w)$ with the full trapezoidal $b$ of Problem 1. No expansion in $V$, $s$ or $1/\lambda$ is made in this step.

| $V$ (V) | $G(V)/G(0)$, parabola | $G(V)/G(0)$, integral |
|---|---|---|
| −0.3 | 1.317 | 1.339 |
| −0.1 | 1.042 | 1.041 |
| 0.1 | 1.022 | 1.024 |
| 0.3 | 1.259 | 1.275 |

The largest difference between the two columns is 0.022.

The zero-bias conductance from the integral is 1.06 times the given one. Two factors dropped in Problem 7 account for this ratio: $1+1/\lambda$ from $F$, and $e^{\lambda s^2/96}$ from the slope of the barrier at zero voltage.

The offset is more sensitive to the order of the expansion. The coefficients $g_1$ and $g_2$ of Problem 4, evaluated with the full $b$, put the vertex at 13.1 mV, below the given 15 mV. The correction factor of Problem 6 explains the shift: here $P=$ 0.914, and $\lambda P/(\lambda+P)=$ 0.874.

Dividing the leading-order asymmetry by this factor, at unchanged $\lambda$ and $\varphi$, gives the corrected value

$$\Delta\varphi_{\rm corr}=\frac32\,\lambda\,eV_{\min}\,\frac{\lambda+P}{\lambda P},$$

which is 0.522 eV. With this asymmetry the full coefficients put the vertex at 15.0 mV. For the model junction, the leading-order formula thus underestimates the asymmetry that belongs to a given offset.